# Step Quantum Well Design for Doubly Resonant Second-Harmonic Generation: verification in Python

```python
"""Asymmetric step quantum well for doubly resonant second-harmonic generation.

Result under test: among step wells with E2-E1 = E3-E2 = photon energy, one
maximises |z12 z23 z31|; for every constant-mass well with this spacing the
product is at most
(24 sqrt(3))**(-1/2) * l**3, with l = sqrt(hbar/(m omega)); and at double
resonance chi2 = N e^3 z12 z23 z31 / (eps0 Gamma^2).

The susceptibilities are for isolated wells with flat bands and constant mass.
At the 20 nm period used here, tunnelling between wells would lower chi2 by
about 11%. Band bending and nonparabolicity can shift the resonances by more
than Gamma, so a real well would need retuned widths. The absorption length
treats the stack as a uniform medium with the mean susceptibility.

Symbols: a = deep-layer width, b = step width, vs = step height, VB = barrier
height, Gamma = half-width of both coherences, N = mean carrier density.
Internal units: photon energy for energy, l for length, hbar = m = 1.
"""
import math
import cmath
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, fsolve, minimize

# Model parameters
mass_ratio = 0.07
photon_eV = 0.12
barrier_eV = 0.40
gamma_eV = 0.005
sheet_density = 5e15          # m^-2 per period
period = 20e-9                # m
background_eps = 11.0
bulk_chi2_rough = 2e-10       # m/V, rough size for bulk GaAs

mass = mass_ratio * const.m_e
photon_J = photon_eV * const.e
length = const.hbar / math.sqrt(mass * photon_J)
nm = 1e-9 / length            # one nanometre in internal units
VB = barrier_eV / photon_eV
gamma = gamma_eV / photon_eV
TOP = VB - 1e-9


def matched_phase(E, a, b, vs):
    """Total phase of the matched solutions; bound level n has phase n*pi."""
    k1 = math.sqrt(2 * E)
    kappa = math.sqrt(2 * (VB - E))
    left = k1 * a + math.atan(k1 / kappa)
    d = E - vs
    if abs(d) < 1e-14:
        d = 1e-14
    if d > 0:
        k2 = math.sqrt(2 * d)
        p = k2 * b + math.atan(k2 / kappa)
        right = math.pi * round(p / math.pi) + math.atan(k1 / k2 * math.tan(p))
    else:
        q = math.sqrt(-2 * d)
        t = math.tanh(q * b)
        right = math.atan2(k1 * (q + kappa * t), q * (kappa + q * t))
    return left + right


def levels(a, b, vs):
    """Lowest three levels; an unbound level is reported at the barrier top."""
    low = 1e-9
    p_low = matched_phase(low, a, b, vs)
    p_top = matched_phase(TOP, a, b, vs)
    found = []
    for n in (1, 2, 3):
        target = n * math.pi
        if p_top <= target:
            found.append(TOP)
        elif p_low >= target:
            found.append(low)
        else:
            found.append(brentq(lambda E: matched_phase(E, a, b, vs) - target,
                                low, TOP, xtol=1e-14, rtol=1e-14))
    return found


def interface_values(E, a, b, vs):
    """Normalised wavefunction at the three interfaces."""
    kappa = math.sqrt(2 * (VB - E))
    psi, slope = 1.0, kappa
    values = [psi]
    norm = 1 / (2 * kappa)
    for width, pot in ((a, 0.0), (b, vs)):
        ksq = 2 * (E - pot)
        k = cmath.sqrt(ksq)
        c = cmath.cos(k * width).real
        s = (cmath.sin(k * width) / k).real
        new = psi * c + slope * s
        new_slope = -ksq * psi * s + slope * c
        invariant = slope**2 + ksq * psi**2
        norm += (invariant * width - new * new_slope + psi * slope) / (2 * ksq)
        psi, slope = new, new_slope
        values.append(psi)
    norm += psi**2 / (2 * kappa)
    return np.array(values) / math.sqrt(norm)


def dipoles(a, b, vs):
    """z12, z23, z31 from the potential jumps at the interfaces."""
    E = levels(a, b, vs)
    w = [interface_values(e, a, b, vs) for e in E]
    jumps = np.array([-VB, vs, VB - vs])
    return [float(np.sum(jumps * w[i] * w[j])) / (E[i] - E[j])**2
            for i, j in ((0, 1), (1, 2), (2, 0))]


def product(x):
    return abs(math.prod(dipoles(*x)))


def spacing_error(x):
    E = levels(*x)
    return np.array([E[1] - E[0] - 1, E[2] - E[1] - 1])


def gradient(func, x, step=1e-5):
    columns = []
    for i in range(3):
        d = np.zeros(3)
        d[i] = step
        columns.append((func(x + d) - func(x - d)) / (2 * step))
    return np.array(columns).T


# Scan the whole design range for wells with equal spacing
family = []
for a_nm in np.arange(3.0, 9.01, 0.5):
    a = a_nm * nm
    solutions = []
    for b_nm in np.arange(0.5, 12.1, 0.4):
        for vs_eV in np.arange(0.03, 0.395, 0.012):
            start = (b_nm * nm, vs_eV / photon_eV)
            if np.max(np.abs(spacing_error((a, *start)))) > 0.15:
                continue
            root, info, flag, _ = fsolve(lambda y: spacing_error((a, *y)),
                                         start, full_output=True, xtol=1e-12)
            x = np.array([a, root[0], root[1]])
            if not (x[1] > 0.01 and 0.01 < x[2] < VB - 0.01):
                continue
            if np.max(np.abs(spacing_error(x))) > 1e-8:
                continue
            if levels(*x)[2] > VB - 1e-3:
                continue
            solutions.append((product(x), x))
    if solutions:
        family.append(max(solutions, key=lambda item: item[0]))
assert len(family) >= 3
best_scan = max(family, key=lambda item: item[0])

# Constrained maximisation from the best scanned well
fit = minimize(lambda x: -product(x), best_scan[1], method="SLSQP",
               jac=lambda x: -gradient(product, x),
               constraints={"type": "eq", "fun": spacing_error,
                            "jac": lambda x: gradient(spacing_error, x)},
               options={"ftol": 1e-13, "maxiter": 200})
best = fit.x
E = levels(*best)
z12, z23, z31 = dipoles(*best)
P = z12 * z23 * z31
assert np.max(np.abs(spacing_error(best))) < 1e-6
assert abs(P) >= best_scan[0] - 1e-7
assert 0 < best[2] < VB and best[1] > 0 and E[2] < VB - 1e-3
tangent = np.cross(*gradient(spacing_error, best))
tangent /= np.linalg.norm(tangent)
slope_along_family = float(gradient(product, best) @ tangent)
assert abs(slope_along_family) < 1e-4

# A mirror-symmetric well must have zero product
assert product((3.0, 1.0, VB)) < 1e-9

# Finite-difference Hamiltonian: levels, dipoles and sum rules
a, b, vs = best
grid = np.linspace(-8, a + b + 8, 1500)
h = grid[1] - grid[0]


def integrated_potential(z):
    return (VB * np.minimum(z, 0) + vs * np.clip(z - a, 0, b)
            + VB * np.maximum(z - a - b, 0))


V = (integrated_potential(grid + h / 2) - integrated_potential(grid - h / 2)) / h
fd_E, fd_psi = eigh_tridiagonal(1 / h**2 + V, np.full(len(grid) - 1, -0.5 / h**2))
z_rows = fd_psi[:, :3].T @ (grid[:, None] * fd_psi)
Z = z_rows[:, :3]
fd_P = Z[0, 1] * Z[1, 2] * Z[2, 0]
assert np.max(np.abs(fd_E[:3] - E)) < 2e-3      # second-order grid error
for exact, numeric in ((z12, Z[0, 1]), (z23, Z[1, 2]), (z31, Z[2, 0])):
    assert abs(abs(exact) - abs(numeric)) < 3e-3
assert abs(fd_P - P) < 2e-3
strength = 2 * (fd_E[None, :] - fd_E[:3, None]) * z_rows**2
sums = strength.sum(axis=1)
assert np.max(np.abs(sums - 1)) < 5e-3          # lattice correction of order h^2

# Sum-rule limit against a brute-force search
limit = 1 / math.sqrt(24 * math.sqrt(3))
u, v, w = np.meshgrid(np.linspace(0, 0.5, 121), np.linspace(0, 0.25, 121),
                      np.linspace(0, 1, 121), indexing="ij")
allowed = (2 * u + 4 * v <= 1 + 1e-12) & (2 * w - 2 * u <= 1 + 1e-12)
brute = math.sqrt(np.max(np.where(allowed, u * v * w, 0)))
assert 0.97 * limit < brute <= limit * (1 + 1e-9)
assert all(item[0] < limit for item in family) and abs(P) < limit


def driven_harmonics(energies, damping, drive, steps=400):
    """Harmonics 1 and 2 of <z> in the periodic steady state, by RK4."""
    one = np.eye(3)

    def liouvillian(H):
        return -1j * (np.kron(H, one) - np.kron(one, H.T))

    static = np.zeros((10, 10), complex)
    static[:9, :9] = liouvillian(np.diag(energies)) - damping * np.eye(9)
    static[0, 9] = damping                      # relaxation to the ground state
    shaken = np.zeros((10, 10), complex)
    shaken[:9, :9] = liouvillian(2 * drive * Z)
    dt = 2 * math.pi / steps
    Y = np.eye(10, dtype=complex)
    history = []
    for j in range(steps):
        history.append(Y)
        t = j * dt
        A0 = static + math.cos(t) * shaken
        A1 = static + math.cos(t + dt / 2) * shaken
        A2 = static + math.cos(t + dt) * shaken
        s1 = A0 @ Y
        s2 = A1 @ (Y + dt / 2 * s1)
        s3 = A1 @ (Y + dt / 2 * s2)
        s4 = A2 @ (Y + dt * s3)
        Y = Y + dt / 6 * (s1 + 2 * s2 + 2 * s3 + s4)
    rho0 = np.linalg.solve(np.eye(9) - Y[:9, :9], Y[:9, 9])
    state = np.append(rho0, 1)
    signal = np.array([Z.T.ravel() @ (M @ state)[:9] for M in history])
    times = dt * np.arange(steps)
    return [np.mean(signal * np.exp(1j * n * times)) for n in (1, 2)]


def response_ratio(energies, damping):
    """Driven steady state divided by the resonant formulas."""
    drive = 0.01 * damping
    first, second = driven_harmonics(energies, damping, drive)
    d1 = energies[1] - energies[0] - 1 - 1j * damping
    d2 = energies[2] - energies[0] - 2 - 1j * damping
    return (first / (-drive * Z[0, 1]**2 / d1),
            second / (drive**2 * fd_P / (d1 * d2)))


ratio_full = response_ratio((0, 1, 2), gamma)
ratio_half = response_ratio((0, 1, 2), gamma / 2)
ratio_sharp = response_ratio((0, 1, 2), 0.002)
ratio_detuned = response_ratio((0, 1.002, 2.001), 0.002)
assert abs(abs(ratio_full[1]) - 1) < 0.1
assert 0.4 < abs(ratio_half[1] - 1) / abs(ratio_full[1] - 1) < 0.6
for pair in (ratio_sharp, ratio_detuned):
    assert abs(pair[0] - 1) < 0.03 and abs(pair[1] - 1) < 0.03

# Susceptibilities in SI units
density = sheet_density / period


def chi2_size(x):
    e = levels(*x)
    d1 = e[1] - e[0] - 1 - 1j * gamma
    d2 = e[2] - e[0] - 2 - 1j * gamma
    return (density * const.e**3 * product(x) * length**3
            / (const.epsilon_0 * photon_J**2 * abs(d1 * d2)))


chi2 = chi2_size(best)
chi1_imag = (density * const.e**2 * (z12 * length)**2
             / (const.epsilon_0 * gamma_eV * const.e))
wave_number = photon_J / (const.hbar * const.c)
absorption = 2 * wave_number * cmath.sqrt(background_eps + 1j * chi1_imag).imag
fermi_eV = math.pi * const.hbar**2 * sheet_density / mass / const.e
assert fermi_eV < photon_eV                     # only subband 1 is filled
assert chi2 > 100 * bulk_chi2_rough
thick = best + np.array([0.3 * nm, 0, 0])
E_thick = levels(*thick)
chi2_thick = chi2_size(thick)

meV = 1000 * photon_eV
ln = length * 1e9
print(f"mass {mass_ratio} m_e; barrier {1000*barrier_eV:.0f} meV; photon {meV:.0f} meV")
print(f"half-width Gamma {1000*gamma_eV:.1f} meV; background permittivity {background_eps:.0f}")
print(f"sheet density {sheet_density:.1e} m^-2; period {period*1e9:.0f} nm")
print(f"length unit l = {ln:.4f} nm; l^3 = {ln**3:.3f} nm^3")
print("equal-spacing wells (best found at each a):")
print("a (nm)  b (nm)  step (meV)  E1 (meV)  |product| (nm^3)")
for value, x in family:
    print(f"{x[0]*ln:5.2f}  {x[1]*ln:6.3f}  {x[2]*meV:8.2f}  "
          f"{levels(*x)[0]*meV:8.2f}  {value*ln**3:8.4f}")
print(f"optimum: a = {a*ln:.3f} nm, b = {b*ln:.3f} nm, step = {vs*meV:.2f} meV")
print(f"levels E1, E2, E3 = {E[0]*meV:.2f}, {E[1]*meV:.2f}, {E[2]*meV:.2f} meV")
print(f"|z12|, |z23|, |z31| = {abs(z12)*ln:.4f}, {abs(z23)*ln:.4f}, {abs(z31)*ln:.4f} nm")
print(f"|product| = {abs(P)*ln**3:.4f} nm^3 = {abs(P):.5f} l^3")
print(f"slope of product along family = {slope_along_family:.1e} (scaled)")
print(f"sum-rule limit = {limit:.5f} l^3 = {limit*ln**3:.4f} nm^3")
print(f"optimum / limit = {abs(P)/limit:.4f}; brute-force limit = {brute:.5f} l^3")
print(f"finite-difference |product| = {abs(fd_P)*ln**3:.4f} nm^3")
print(f"oscillator strengths 1-2, 1-3, 2-3 = {strength[0,1]:.4f}, "
      f"{strength[0,2]:.4f}, {strength[1,2]:.4f}")
print("strength sums from states 1, 2, 3 = " + ", ".join(f"{s:.4f}" for s in sums))
print(f"mean density = {density:.2e} m^-3; Fermi energy = {1000*fermi_eV:.2f} meV")
print(f"|chi2| at double resonance = {chi2:.3e} m/V")
print(f"rough bulk GaAs chi2 = {bulk_chi2_rough:.0e} m/V; ratio = {chi2/bulk_chi2_rough:.0f}")
print(f"driven / resonant chi2: size {abs(ratio_full[1]):.4f}, "
      f"deviation {abs(ratio_full[1]-1):.4f}")
print(f"same deviation at Gamma/2 = {abs(ratio_half[1]-1):.4f}")
print(f"Im chi1 = {chi1_imag:.3f}; absorption length = {1e6/absorption:.3f} um")
print(f"deep layer +0.3 nm: E21, E32 = {(E_thick[1]-E_thick[0])*meV:.2f}, "
      f"{(E_thick[2]-E_thick[1])*meV:.2f} meV")
print(f"deep layer +0.3 nm: |chi2| = {chi2_thick:.3e} m/V, "
      f"fraction kept = {chi2_thick/chi2:.3f}")
print("checks complete")
```

Output:

```
mass 0.07 m_e; barrier 400 meV; photon 120 meV
half-width Gamma 5.0 meV; background permittivity 11
sheet density 5.0e+15 m^-2; period 20 nm
length unit l = 3.0119 nm; l^3 = 27.322 nm^3
equal-spacing wells (best found at each a):
a (nm)  b (nm)  step (meV)  E1 (meV)  |product| (nm^3)
 3.00   7.808    197.71    139.19    3.0274
 3.50   7.630    174.76    116.46    3.4030
 4.00   7.158    152.80     98.10    3.6737
 4.50   6.540    132.74     83.35    3.7470
 5.00   5.905    116.18     71.76    3.5365
 5.50   5.333    105.07     63.03    3.1105
 6.00   4.850    100.68     56.70    2.6029
 6.50   4.469    103.89     52.18    2.1023
 7.00   4.220    116.22     48.91    1.6372
 7.50   4.201    140.61     46.44    1.1984
 8.00   4.756    181.74     44.45    0.7491
 8.50   8.965    247.85     42.70    0.1977
optimum: a = 4.387 nm, b = 6.685 nm, step = 137.03 meV
levels E1, E2, E3 = 86.39, 206.39, 326.39 meV
|z12|, |z23|, |z31| = 1.7187, 2.7112, 0.8057 nm
|product| = 3.7545 nm^3 = 0.13742 l^3
slope of product along family = 4.0e-12 (scaled)
sum-rule limit = 0.15510 l^3 = 4.2376 nm^3
optimum / limit = 0.8860; brute-force limit = 0.15509 l^3
finite-difference |product| = 3.7544 nm^3
oscillator strengths 1-2, 1-3, 2-3 = 0.6512, 0.2862, 1.6205
strength sums from states 1, 2, 3 = 0.9999, 0.9999, 0.9998
mean density = 2.50e+23 m^-3; Fermi energy = 17.10 meV
|chi2| at double resonance = 6.794e-07 m/V
rough bulk GaAs chi2 = 2e-10 m/V; ratio = 3397
driven / resonant chi2: size 0.9971, deviation 0.0596
same deviation at Gamma/2 = 0.0298
Im chi1 = 2.673; absorption length = 2.055 um
deep layer +0.3 nm: E21, E32 = 121.50, 112.59 meV
deep layer +0.3 nm: |chi2| = 4.427e-07 m/V, fraction kept = 0.652
checks complete
```
